\section*{Relaxation around a diamond vacancy in the linearized Keating model, part 2}

In a silicon-like crystal, an inward force of 5~eV/nm on each of the four neighbours of a site moves them by 0.0036~nm if the site is occupied, 0.0124~nm if it is vacant, and 0.0080~nm if it is vacant and all other atoms are held fixed. The problem is to derive these numbers from the bond-stretching and bond-bending constants. A first derivation, by balance of forces, gave the first two; a second, by minimum of energy, follows.

The vacancy is unreconstructed, with tetrahedral symmetry, and lies at the origin. Its neighbours are at $d\mathbf n_i$, where the unit vectors $\mathbf n_0,\dots,\mathbf n_3$ satisfy $\sum_i\mathbf n_i=0$ and $\mathbf n_i\cdot\mathbf n_j=-1/3$ for $i\ne j$. The twelve second neighbours $(i,j)$, $j\ne i$, are at $d(\mathbf n_i-\mathbf n_j)$. Bonds point along $-\mathbf n_j$ from a neighbour and along $\mathbf n_j$ from a second neighbour. The energy is
\begin{equation}
E=\sum_{\rm bonds}\frac{3\alpha}{8d^2}\left(\mathbf r\cdot\mathbf r-d^2\right)^2
+\sum_{\rm angles}\frac{3\beta}{8d^2}\left(\mathbf r_j\cdot\mathbf r_k+\frac{d^2}{3}\right)^2 ,
\label{eq:keating}
\end{equation}
with each bond and angle counted once and $\mathbf r_j,\mathbf r_k$ the arms from the central atom. Removing an atom removes its bonds and every angle containing it. The brackets are linearized in the displacements, which are collected in the column $U$.

With $\varphi=(4F,0)^T$, where $F<0$ is inward, the force balance gave
\begin{equation}
q=(1-GM)^{-1}G\varphi .
\label{eq:dyson}
\end{equation}
Here $PMq$ is the fictitious load that cancels the missing springs in a perfect crystal. $G$ is computed by summing over a mesh of wavevectors $\mathbf k$, using the inverse of the perfect crystal's six-by-six stiffness matrix $D(\mathbf k)$.

The example has $d=0.235$~nm, $\alpha=299.6$~eV/nm$^2$, $\beta=87.4$~eV/nm$^2$ and $F=-5$~eV/nm. Then $M_{uu}=4119.4$, $M_{uv}=-524.3$ and $M_{vv}=786.4$~eV/nm$^2$, and, in nm$^2$/eV,
\begin{equation}
G_{uu}=1.800\times10^{-4},\quad G_{uv}=3.917\times10^{-5},\quad G_{vv}=7.768\times10^{-5}.
\end{equation}
The results were $k=404.5$~eV/nm$^2$ for the vacancy and $k_0=1/(4G_{uu})=1389$~eV/nm$^2$ for the occupied site.

\subsection{Symbols carried over}

The Keating constants are $\alpha$ for bonds and $\beta$ for angles, and $d$ is the bond length. A force $F\mathbf n_i$ acts on neighbour $i$ of the vacancy, with $\mathbf n_i$ outward. The neighbours move by $u\mathbf n_i$, and $v$ is the displacement of a second neighbour along the $\mathbf n_i$ of the neighbour to which it is bonded. Together they form $q=(u,v)^T$. The terms lost with the atom have energy $\tfrac12q^TMq$, with $M_{uu}=12\alpha+6\beta$, $M_{uv}=-6\beta$ and $M_{vv}=9\beta$. The matrix $G$ gives the response of $q$ in the perfect crystal, whose stiffness matrix is $K_0$; the columns of $P$ are the patterns for which $q=P^TU$. The force balance gave $u=F/k$ with $1/k=4[(1-GM)^{-1}G]_{uu}$.

The second route does not balance forces atom by atom. It asks how much energy the vacancy crystal must store when its neighbours are displaced by $u$. By symmetry the four forces do the work $4Fu$, so if the least stored energy is $2ku^2$, the minimum of $2ku^2-4Fu$ lies at $u=F/k$.

\subsection{Neighbours in a clamped crystal}

A first estimate keeps all other atoms at their ideal positions. Consider neighbour $i$, displaced by $u\mathbf n_i$, and add up its surviving terms.

Its three back bonds are $-d\mathbf n_j$ with $j\ne i$. The squared length changes by $2(-d\mathbf n_j)\cdot(-u\mathbf n_i)=-\tfrac23du$. The three bonds store
\begin{equation}
3\,\frac{3\alpha}{8d^2}\,\frac{4d^2u^2}{9}=\tfrac12\alpha u^2 .
\end{equation}

The three angles between pairs of back bonds are centred on the displaced atom. Each scalar product changes by $d(\mathbf n_j+\mathbf n_m)\cdot u\mathbf n_i=-\tfrac23du$, so these angles store
\begin{equation}
3\,\frac{3\beta}{8d^2}\,\frac{4d^2u^2}{9}=\tfrac12\beta u^2 .
\end{equation}

The remaining angles are centred on the second neighbours. At $(i,j)$ one arm ends on the displaced atom and the others are $d\mathbf n_m$ with $m\ne j$. The change is $du\,\mathbf n_m\cdot\mathbf n_i$. One of the three values of $m$ equals $i$ and gives $du$; the other two give $-du/3$. The sum of squares is $(1+\tfrac19+\tfrac19)d^2u^2=\tfrac{11}9d^2u^2$. For the three second neighbours,
\begin{equation}
3\,\frac{3\beta}{8d^2}\,\frac{11d^2u^2}{9}=\tfrac{11}8\beta u^2 .
\end{equation}

No surviving term contains two of the four neighbours. For that, a second neighbour would have to be bonded to two of them, but the twelve positions $d(\mathbf n_i-\mathbf n_j)$ are distinct and each is reached from one neighbour. The energies are therefore additive. Setting their sum for one neighbour equal to $\tfrac12k_cu^2$,
\begin{equation}
k_c=\alpha+\beta+\tfrac{11}4\beta=\alpha+\tfrac{15}4\beta .
\label{eq:kc}
\end{equation}
In the example this is $299.6+327.7=627$~eV/nm$^2$, and the displacement is $-5/627=-0.0080$~nm. More than half of the clamped stiffness comes from the angles, even though $\beta$ is less than a third of $\alpha$: the back bonds are oblique to the motion, and many angles are bent at once.

\subsection{Releasing the other atoms}

Now let all other atoms adjust. We first find the least energy of the perfect crystal when both entries of $q$ are prescribed. With multipliers $\lambda=(\lambda_u,\lambda_v)^T$, minimize
\begin{equation}
\tfrac12U^TK_0U-\lambda^T(P^TU-q).
\end{equation}
The derivative with respect to $U$ gives $K_0U=P\lambda$. Hence $q=P^TK_0^{-1}P\lambda=G\lambda$, and the stored energy is
\begin{equation}
\tfrac12U^TK_0U=\tfrac12U^TP\lambda=\tfrac12q^T\lambda=\tfrac12q^TG^{-1}q .
\end{equation}
The surviving energy is the perfect-crystal energy minus $\tfrac12q^TMq$. While $q$ is held fixed, the subtracted part is constant. The same arrangement of the other atoms therefore minimizes both energies, and the least energy of the vacancy crystal at given $q$ is
\begin{equation}
\tfrac12q^TSq,\qquad S=G^{-1}-M .
\label{eq:S}
\end{equation}

No force acts on $v$, so it takes the value of least energy. From $S_{uv}u+S_{vv}v=0$ we have $v=-(S_{uv}/S_{vv})u$. Inserting this,
\begin{equation}
\tfrac12S_{uu}u^2-\frac{S_{uv}^2}{S_{vv}}u^2+\frac{S_{uv}^2}{2S_{vv}}u^2
=\frac12\left(S_{uu}-\frac{S_{uv}^2}{S_{vv}}\right)u^2 .
\end{equation}
Comparison with $2ku^2$ gives
\begin{equation}
4k=S_{uu}-\frac{S_{uv}^2}{S_{vv}} .
\label{eq:kenergy}
\end{equation}

This is the earlier result. The right side of (\ref{eq:kenergy}) is the determinant of $S$ divided by $S_{vv}$, which is $1/(S^{-1})_{uu}$. Also $1-GM=G(G^{-1}-M)=GS$, hence $(1-GM)^{-1}G=S^{-1}G^{-1}G=S^{-1}$. Both routes state that $1/k=4(S^{-1})_{uu}$.

For the example, inverting $G$ and subtracting $M$ gives, in eV/nm$^2$,
\begin{align}
S_{uu}&=6240.3-4119.4=2120.9,\\
S_{uv}&=-3146.5+524.3=-2622.2,\\
S_{vv}&=14460.4-786.4=13674.0 .
\end{align}
The last digit of $S_{vv}$ shifts by one unit with the choice of meshes, without effect on what follows. Then $4k=2120.9-502.9=1618.0$ and $k=404.5$~eV/nm$^2$. The second neighbours follow with $v/u=2622.2/13674.0=0.19$. The total energy changes by $2ku^2-4Fu=-2Fu=-0.124$~eV, because $ku=F$.

The energy can also be minimized without $G$, by applying the conjugate-gradient method to all atoms of a periodic cell that contains one vacancy. Cells of $8^3$ and $12^3$ primitive cells give $u=-0.01229$ and $-0.01234$~nm. Removing an error inversely proportional to the cell volume gives $-0.01236$~nm. In the larger cell the back bonds lengthen, to first order in the displacements, by 0.0016~nm, or 0.7 per cent. The distance between two neighbours is $\sqrt{8/3}\,d(1+u/d)$ and falls from 0.384 to 0.364~nm.

\subsection{Why the neighbours become so soft}

The energy route orders the stiffnesses. For a given $u$, $2ku^2$ is the least surviving energy, so any trial arrangement gives an upper bound on $k$. Clamping the other atoms is one trial, hence $k\le k_c$. The lost energy is a sum of squares and cannot be negative, hence $k\le k_0$, where $k_0$ is the stiffness with the site occupied.

A better trial is the arrangement that the perfect crystal itself adopts under the same load. It has $\rho=v/u=G_{uv}/G_{uu}=0.218$ and stores $2k_0u^2$ in the perfect crystal. Subtracting the lost terms,
\begin{equation}
k\le k_0-\tfrac14\left(M_{uu}+2\rho M_{uv}+\rho^2M_{vv}\right).
\end{equation}
In numbers the bracket is $4119.4-228.2+37.2=3928.4$~eV/nm$^2$, so the bound is $1389-982=407$~eV/nm$^2$. The actual minimum is 404.5, less than one per cent lower. This answers the opening question for these constants. The lost terms act in parallel with the rest of the crystal and supply about 980 of the 1389~eV/nm$^2$. Their removal leaves about 400, with little change in the shape of the displacement. The four broken bonds dominate, since $12\alpha$ makes up 87 per cent of $M_{uu}$.

The stiffness scales as $\alpha$ times a function of $\beta/\alpha$, because multiplying both constants by one factor multiplies every energy by it. With the same response calculation on meshes of $12^3$ and $24^3$ points, $k/\alpha$ is 0.98, 1.38 and 2.11 for $\beta/\alpha=0.2$, 0.3 and 0.5. The clamped values are 1.75, 2.13 and 2.88. Clamping is thus a poorer approximation when the angular springs are weak. At $\beta=0$ the method fails: four bonds per primitive cell cannot constrain six coordinates, $D(\mathbf k)$ is singular, and $G_{vv}$ grows without limit as $\beta\to0$.

\subsection{Size of the neglected effects}

The relaxation is about 5 per cent of a bond length, so the linear approximation deserves a number. Keeping the full energy (\ref{eq:keating}) in the $8^3$ cell, with the same force, and solving by repeated linear corrections gives $-0.0114$ instead of $-0.0123$~nm. The magnitude falls by 7 per cent. This measures the anharmonicity of the Keating form, which need not equal that of a real crystal.

A fixed force is a stronger assumption. If the attraction between dangling orbitals grows as the neighbours approach, the force depends on $u$. As an estimate, take it proportional to the inverse cube of their distance:
\begin{equation}
ku=F(1+u/d)^{-3}.
\end{equation}
The numerical root is $u=-0.0151$~nm, 22 per cent larger in magnitude than with a constant force. This law also sets a limit. Writing $y=-u/d$, it requires $|F|=kd\,y(1-y)^3$, and the right side is largest at $y=1/4$. No equilibrium exists for
\begin{equation}
|F|>\tfrac{27}{256}kd\approx10\ {\rm eV/nm},
\end{equation}
twice the force of the example. Near that limit the assumed law and the harmonic energy are both doubtful.

Thermal motion does not shift the mean position in a harmonic model. The mean radial displacement $Q$ of the four neighbours has energy $2kQ^2$ about equilibrium, and classical equipartition gives $\langle Q^2\rangle=k_BT/(4k)$. At 300~K the root-mean-square value is 0.0040~nm, a third of the relaxation. Quantum motion is left out here. With the mass of silicon it raises this amplitude by about 4 per cent at 300~K and by about 40 per cent at 77~K.

\subsection{The silicon vacancy}

The bond length and elastic constants of the example are typical of silicon. The force is not a measured quantity: 5~eV/nm was chosen to give a moderate inward relaxation, and its real value and sign depend on the electrons in the dangling bonds. The model therefore converts a force into a displacement and does not predict the displacement of a given charge state. The conversion itself is only rough for silicon. The constants are matched to long-wavelength elasticity, whereas the relaxation is local, and at short wavelengths the Keating bending term is too stiff: with these constants the transverse acoustic frequency at the X point is 7.8~THz, against about 4.5~THz measured. Since $k$ is nearly proportional to $\beta$ in this range (halving $\beta$ lowers it from 405 to 221~eV/nm$^2$), the value of $k$ belongs to the model, and the real neighbours are probably softer.

The neutral vacancy in silicon does not keep the tetrahedral symmetry assumed here. In the one-electron picture of the neutral vacancy, two electrons occupy a threefold degenerate level, and the Jahn--Teller effect draws the neighbours together in two pairs. To size this, apply to each neighbour a force of 5~eV/nm perpendicular to $\mathbf n_i$, in the plane of $\mathbf n_i$ and its partner's direction, and toward the partner. Minimization in the $12^3$ cell gives a displacement of 0.0082~nm along this force, two thirds of the radial one. The tangential direction makes an angle with the pair axis whose cosine is $1/\sqrt3$, so each pair closes by a further $2(0.0082)/\sqrt3=0.0095$~nm, compared with 0.020~nm from the radial relaxation. For the neutral vacancy the symmetric result is thus one part of the distortion. It is better suited to the doubly positive state, in which the degenerate level is empty in the same picture.

\subsection{What each derivation assumes}

Both derivations assume small displacements, a prescribed radial force, tetrahedral symmetry and an infinite crystal without other loads. Both use the fact that the lost terms depend on $u$ and $v$ alone. They differ in what they need beyond this.

The force balance needs a linear force law and an invertible $1-GM$. It does not require the equilibrium to be a minimum. If the surviving springs were unstable, (\ref{eq:dyson}) could still return a displacement, and nothing in the algebra would reveal that the crystal does not stay there. This cannot happen for positive $\alpha$ and $\beta$, where the surviving energy is a sum of squares, but it can for other force laws. The same algebra would serve for linear forces that do not derive from an energy, provided the lost forces can still be written as $PMq$; the matrix $M$ need not then be symmetric.

The energy route needs an energy, and it needs $S$ to be positive definite. In the example $S_{uu}$ and the determinant of $S$ are both positive, so the stationary point is a minimum against symmetric displacements. Because the surviving harmonic energy is a sum of squares, the springs also resist pairing under a fixed force. An instability toward pairing can come only from the way the electronic force changes with displacement, which neither derivation contains. In return for its stronger assumptions, the energy route supplies the bounds $k\le k_c$ and $k\le k_0$, and it shows where the softness comes from. The force balance shows instead which fictitious loads turn a perfect crystal into one with a vacancy.
